# A nonconservative L1₂ (001) antiphase boundary has no single energy: a numerical check

```python
# Result under test: a nonconservative (001) antiphase boundary (APB) in L1_2 A3B
# has an energy that is linear in delta = mu_B - mu_A, with slope -/+ 1/2 per a^2:
#   B-rich junction M|M : gamma a^2 = 2 w2 - 2 w1 - delta/2
#   A-rich junction A|A : gamma a^2 = 2 w2 + 6 w1 + delta/2
# M = mixed AB layer, A = pure A layer, a = lattice parameter.
# Model: each unlike nearest-neighbour bond has energy -w1, each unlike
# second-neighbour bond +w2; energies are relative to the pure fcc elements.
# Sites are integer triples in units of a/2; occupation +1 means B, -1 means A.
import itertools
import numpy as np
from scipy.constants import e as e_charge, k as k_boltzmann
from scipy.special import logsumexp

a_nm = 0.36
w1, w2 = 0.06, 0.025                       # eV
T_use = 1000.0                             # K
kB = k_boltzmann / e_charge                # eV/K
to_mJ = e_charge * 1e3 / (a_nm * 1e-9)**2  # eV per a^2 -> mJ/m^2

BONDS = []
for v in itertools.product((-2, -1, 0, 1, 2), repeat=3):
    length2 = sum(c * c for c in v)
    if length2 == 2:
        BONDS.append((v, -w1))
    elif length2 == 4 and max(map(abs, v)) == 2:
        BONDS.append((v, w2))
assert len(BONDS) == 18


def wrap(site, box):
    """Periodic image; the vertical period carries a lateral shift."""
    x, y, z = site
    px, py, layers, sx, sy = box
    q = z // layers
    return ((x - q * sx) % px, (y - q * sy) % py, z - q * layers)


def build(n, removed=(), mx=2, my=2, glide=None):
    """L1_2 with 2n layers; each deleted layer is closed by a/2[1 0 -1].
    glide: layers from this one upward are displaced by a/2[1 1 0]."""
    g_on = int(glide is not None)
    layers = 2 * n - len(removed)
    box = (2 * mx, 2 * my, layers, len(removed) + g_on, g_on)
    occ = {}
    for z in range(2 * n):
        if z in removed:
            continue
        k = sum(r < z for r in removed)
        g = int(g_on and z >= glide)
        for x in range(2 * mx):
            for y in range(2 * my):
                if (x + y + z) % 2 == 0:
                    is_B = x % 2 == 0 and y % 2 == 0 and z % 2 == 0
                    occ[wrap((x + k + g, y + g, z - k), box)] = 1 if is_B else -1
    assert len(occ) == 2 * mx * my * layers
    return occ, box


def energy(crystal):
    occ, box = crystal
    total = 0.0
    for s, o in occ.items():
        for v, c in BONDS:
            other = wrap((s[0] + v[0], s[1] + v[1], s[2] + v[2]), box)
            if occ[other] != o:
                total += 0.5 * c
    return total


def numbers(crystal):
    values = list(crystal[0].values())
    return len(values), values.count(1)


def cells(crystal):
    return crystal[1][0] * crystal[1][1] / 4


perfect = build(4)
e_fu = energy(perfect) / numbers(perfect)[1]      # eV per A3B


def grand(crystal, delta):
    """E - mu_A N_A - mu_B N_B, zero for perfect L1_2."""
    N, NB = numbers(crystal)
    return energy(crystal) - N * (e_fu - delta) / 4 - NB * delta


def gamma(crystal, delta):
    return grand(crystal, delta) / cells(crystal)  # eV per a^2


def excess_B(crystal):
    N, NB = numbers(crystal)
    return (NB - N / 4) / cells(crystal)


def gamma_MM(d):
    return 2 * w2 - 2 * w1 - d / 2


def gamma_AA(d):
    return 2 * w2 + 6 * w1 + d / 2


def levels(crystal, free, delta):
    """Grand potential and B count for every occupation of the free sites."""
    occ, box = crystal
    index = {s: i for i, s in enumerate(free)}
    nf = len(free)
    J, h = np.zeros((nf, nf)), np.zeros(nf)
    for s, i in index.items():
        for v, c in BONDS:
            other = wrap((s[0] + v[0], s[1] + v[1], s[2] + v[2]), box)
            if other in index:
                J[i, index[other]] += c / 4
            else:
                h[i] += c * occ[other] / 2
    S = (((np.arange(2**nf)[:, None] >> np.arange(nf)) & 1) * 2 - 1).astype(float)
    ref = np.array([occ[s] for s in free], float)
    Q = -np.sum((S @ J) * S, axis=1) - S @ h
    Q_ref = -ref @ J @ ref - ref @ h
    dNB = (S.sum(axis=1) - ref.sum()) / 2
    return grand(crystal, delta) + Q - Q_ref - delta * dNB, numbers(crystal)[1] + dNB


def thermal(crystal, free, delta, T):
    """Free energy and mean B count with the free sites in equilibrium."""
    omega, NB = levels(crystal, free, delta)
    logZ = logsumexp(-omega / (kB * T))
    return -kB * T * logZ, float(np.exp(-omega / (kB * T) - logZ) @ NB)


# ---- atom counts and energies from explicit crystals
MM, AA = build(5, (3,)), build(5, (4,))
conservative = build(5, glide=4)
both = build(8, (4, 9))
assert np.isclose(e_fu, -12 * w1)
assert np.isclose(excess_B(MM), 0.5) and np.isclose(excess_B(AA), -0.5)
assert abs(excess_B(conservative)) < 1e-12 and abs(excess_B(both)) < 1e-12
d_low, d_high, d_mid = -12 * w1, -4 * w1, -8 * w1
for d in np.linspace(d_low, 0.1, 7):
    assert np.isclose(gamma(MM, d), gamma_MM(d))
    assert np.isclose(gamma(AA, d), gamma_AA(d))
    assert np.isclose(gamma(conservative, d), 2 * w2)
    assert np.isclose(gamma(both, d), gamma(MM, d) + gamma(AA, d))
assert np.isclose(gamma(both, d_mid), 4 * w1 + 4 * w2)
assert np.isclose(gamma(build(8, (3,)), d_mid), gamma(MM, d_mid))

# ---- stability window: all occupations of a 16-site periodic crystal
small = build(1)
all_sites = list(small[0])
for d in np.linspace(d_low, d_high, 5):
    assert abs(levels(small, all_sites, d)[0].min()) < 1e-10
for d in (d_low - 0.02, d_high + 0.02):
    assert levels(small, all_sites, d)[0].min() < -1e-3

# ---- thicker slivers of the competing phase: equal cost only at the edge
thick_MM, thick_AA = build(8, (3, 5, 7)), build(8, (4, 6, 8))
assert np.isclose(gamma(thick_MM, d_high), gamma(MM, d_high))
assert np.isclose(gamma(thick_AA, d_low), gamma(AA, d_low))
assert gamma(thick_MM, d_mid) > gamma(MM, d_mid) + 0.01
assert gamma(thick_AA, d_mid) > gamma(AA, d_mid) + 0.01

# ---- ground state of the junction: all occupations of its two layers
junction = build(4, (3,))
free_j = [s for s in junction[0] if s[2] in (2, 3)]
free_b = [s for s in perfect[0] if s[2] in (2, 3)]
for d in np.linspace(d_low, d_high, 7):
    lowest = levels(junction, free_j, d)[0].min() / cells(junction)
    assert np.isclose(lowest, min(gamma_MM(d), gamma_AA(d)))

# ---- the per-atom recipe and a moved energy zero of B
def per_atom(crystal, shift_B):
    N, NB = numbers(crystal)
    bulk_per_atom = (e_fu + shift_B) / 4
    return (energy(crystal) + shift_B * NB - N * bulk_per_atom) / cells(crystal)


assert np.isclose(per_atom(MM, 0.0), gamma_MM(0.0))
assert per_atom(MM, 0.0) < 0 and d_high < 0
assert np.isclose(per_atom(MM, 1.0) - per_atom(MM, 0.0), 0.5)

# ---- antisites and the chemical potential of a stoichiometric crystal
def delta_stoich(T):
    return -8 * w1 - 0.5 * kB * T * np.log(3)


omega_b = np.sort(levels(perfect, free_b, d_mid)[0])
antisite = omega_b[1] - omega_b[0]
assert np.isclose(antisite, 4 * w1 + 6 * w2)
T_test = 600.0
d_test = delta_stoich(T_test)
mean_NB = thermal(perfect, free_b, d_test, T_test)[1]
missing_B = 4 * np.exp(-(12 * w1 + 6 * w2 + d_test) / (kB * T_test))
# tolerance: interactions between antisites, neglected in the dilute formula
assert abs(mean_NB - numbers(perfect)[1]) < 0.05 * missing_B

# ---- thermal disorder of the junction (two free layers, 2 x 2 lateral cell)
def gamma_T(d, T):
    F_j, NB_j = thermal(junction, free_j, d, T)
    F_b, NB_b = thermal(perfect, free_b, d, T)
    ex = (NB_j - numbers(junction)[0] / 4) - (NB_b - numbers(perfect)[0] / 4)
    return (F_j - F_b) / cells(junction), ex / cells(junction)


d_st = delta_stoich(T_use)
g_T, excess_T = gamma_T(d_st, T_use)
step = 1e-4
slope = (gamma_T(d_st + step, T_use)[0] - gamma_T(d_st - step, T_use)[0]) / (2 * step)
assert abs(slope + excess_T) < 1e-5
assert abs(gamma_T(d_st, 30.0)[0] - gamma_AA(d_st)) < 0.002


def sublattice_F(mx):
    cell = build(4, (3,), mx=mx, my=2)
    free = [s for s, o in cell[0].items() if s[2] in (2, 3) and o == 1]
    return thermal(cell, free, d_st, T_use)[0] / cells(cell)


size_shift = sublattice_F(4) - sublattice_F(2)

# ---- relaxation of one layer spacing, rough harmonic estimate
modulus_GPa, strain = 200.0, 0.03
relax = 0.5 * modulus_GPa * 1e9 * strain**2 * (a_nm / 2) * 1e-9 * 1e3

print(f"lattice parameter a = {a_nm:.2f} nm; area a^2 = {a_nm**2:.4f} nm^2")
print(f"w1 = {w1:.3f} eV, w2 = {w2:.3f} eV")
print(f"1 eV per a^2 = {to_mJ:.1f} mJ/m^2")
print(f"bulk energy of A3B = {e_fu:.3f} eV per formula unit")
print(f"B excess: M|M {excess_B(MM):+.2f}, A|A {excess_B(AA):+.2f} atoms per a^2")
print(f"B excess, conservative APB = {abs(excess_B(conservative)):.2f} atoms per a^2")
print(f"B excess of M|M = {excess_B(MM) / a_nm**2:.2f} atoms/nm^2")
print(f"stability window of delta: {d_low:.3f} to {d_high:.3f} eV")
print(f"conservative (001) APB = {gamma(conservative, d_mid) * to_mJ:.1f} mJ/m^2")
print("delta (eV), gamma M|M, gamma A|A (mJ/m^2):")
for d in np.linspace(d_low, d_high, 5):
    print(f"  {d:.3f}  {gamma(MM, d) * to_mJ:.1f}  {gamma(AA, d) * to_mJ:.1f}")
print(f"sum of both, from two-boundary cell = {gamma(both, d_mid) * to_mJ:.1f} mJ/m^2")
print(f"change of gamma per 0.1 eV of delta = {0.1 * excess_B(MM) * to_mJ:.1f} mJ/m^2")
print(f"three-gap sliver at mid-window: M {gamma(thick_MM, d_mid) * to_mJ:.1f},"
      f" A {gamma(thick_AA, d_mid) * to_mJ:.1f} mJ/m^2")
print(f"per-atom recipe: M|M {per_atom(MM, 0) * to_mJ:.1f},"
      f" A|A {per_atom(AA, 0) * to_mJ:.1f} mJ/m^2")
print(f"same, zero of B moved by 1 eV: M|M {per_atom(MM, 1) * to_mJ:.1f},"
      f" A|A {per_atom(AA, 1) * to_mJ:.1f} mJ/m^2")
print(f"antisite energy at mid-window = {antisite:.3f} eV")
print(f"temperature = {T_use:.0f} K, kT = {kB * T_use:.4f} eV")
print(f"delta of stoichiometric crystal (dilute) = {d_st:.4f} eV")
print(f"T=0 formulas at this delta: M|M {gamma_MM(d_st) * to_mJ:.1f},"
      f" A|A {gamma_AA(d_st) * to_mJ:.1f} mJ/m^2")
print("delta (eV), B content of two free bulk layers minus 25 (at.%), lower T=0 gamma (mJ/m^2):")
for d in (d_st - 0.1, d_st, d_st + 0.1):
    NB = thermal(perfect, free_b, d, T_use)[1]
    off = 100 * (NB - numbers(perfect)[1]) / len(free_b)
    print(f"  {d:.3f}  {off:+.2f}  {min(gamma_MM(d), gamma_AA(d)) * to_mJ:.1f}")
print(f"gamma with thermal disorder, 2x2 cell, two free layers = {g_T * to_mJ:.1f} mJ/m^2")
print(f"thermal shift = {(g_T - gamma_AA(d_st)) * to_mJ:.1f} mJ/m^2")
print(f"lateral-size shift, 2x2 to 4x2, only B sites free = {size_shift * to_mJ:+.1f} mJ/m^2")
print(f"thermal B excess of junction = {excess_T:+.3f} atoms per a^2")
print(f"rough modulus {modulus_GPa:.0f} GPa, layer strain {100 * strain:.0f} %")
print(f"relaxation energy, rough = {relax:.1f} mJ/m^2")
print("OK")
```

Running it gives:

```
lattice parameter a = 0.36 nm; area a^2 = 0.1296 nm^2
w1 = 0.060 eV, w2 = 0.025 eV
1 eV per a^2 = 1236.2 mJ/m^2
bulk energy of A3B = -0.720 eV per formula unit
B excess: M|M +0.50, A|A -0.50 atoms per a^2
B excess, conservative APB = 0.00 atoms per a^2
B excess of M|M = 3.86 atoms/nm^2
stability window of delta: -0.720 to -0.240 eV
conservative (001) APB = 61.8 mJ/m^2
delta (eV), gamma M|M, gamma A|A (mJ/m^2):
  -0.720  358.5  61.8
  -0.600  284.3  136.0
  -0.480  210.2  210.2
  -0.360  136.0  284.3
  -0.240  61.8  358.5
sum of both, from two-boundary cell = 420.3 mJ/m^2
change of gamma per 0.1 eV of delta = 61.8 mJ/m^2
three-gap sliver at mid-window: M 506.9, A 506.9 mJ/m^2
per-atom recipe: M|M -86.5, A|A 506.9 mJ/m^2
same, zero of B moved by 1 eV: M|M 531.6, A|A -111.3 mJ/m^2
antisite energy at mid-window = 0.390 eV
temperature = 1000 K, kT = 0.0862 eV
delta of stoichiometric crystal (dilute) = -0.5273 eV
T=0 formulas at this delta: M|M 239.4, A|A 180.9 mJ/m^2
delta (eV), B content of two free bulk layers minus 25 (at.%), lower T=0 gamma (mJ/m^2):
  -0.627  -1.82  119.1
  -0.527  -0.06  180.9
  -0.427  +1.35  177.6
gamma with thermal disorder, 2x2 cell, two free layers = 120.0 mJ/m^2
thermal shift = -60.9 mJ/m^2
lateral-size shift, 2x2 to 4x2, only B sites free = +5.0 mJ/m^2
thermal B excess of junction = -0.277 atoms per a^2
rough modulus 200 GPa, layer strain 3 %
relaxation energy, rough = 16.2 mJ/m^2
OK
```
